# Pair Natural Orbitals and Overlap Coupling in Local MP2

Consider a closed-shell molecule with a converged restricted Hartree–Fock determinant $|0\rangle$ and real orbitals. The labels $i,j,k,l$ denote localized occupied valence orbitals, $a,b,c,d$ denote orthonormal canonical virtual orbitals, and core orbitals are kept canonical and left uncorrelated, so that $f$ does not connect them to the valence orbitals. The Fock matrix $f$ has $f_{ia}=0$ and $f_{ab}=\varepsilon_a\delta_{ab}$. Localization mixes occupied orbitals of different energy, so $f_{ij}$ is in general not diagonal. A dagger on a real matrix means its transpose. Energies are in hartree.

With the spin-summed operators $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$, which obey $[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}$, a first-order wavefunction is written

$$|\psi(T)\rangle=\tfrac12\sum_{ijab}T^{ij}_{ab}E_{ai}E_{bj}|0\rangle,\qquad T^{ji}=T^{ij\dagger}.$$

The symmetry condition costs nothing, because excitation operators commute. For each pair, $T^{ij}$ is a matrix in the virtual labels.

Everything below rests on the scalar product of two such functions. To obtain it, remove one excitation. Since $E_{kc}|0\rangle=0$, moving $E_{kc}$ to the right with the commutator gives

$$\begin{aligned}E_{kc}E_{ai}E_{bj}|0\rangle=\big[&\delta_{ca}(2\delta_{ki}E_{bj}-\delta_{kj}E_{bi})\\&-\delta_{ki}\delta_{cb}E_{aj}+2\delta_{cb}\delta_{kj}E_{ai}\big]|0\rangle .\end{aligned}$$

The factors 2 come from $E_{ki}|0\rangle=2\delta_{ki}|0\rangle$, the double occupation of each orbital. Multiply by $\tfrac12Y^{ij}_{ab}$ and sum. By $Y^{ji}=Y^{ij\dagger}$ the first and last terms are equal, and so are the two middle ones:

$$E_{kc}|\psi(Y)\rangle=\sum_{lb}(2Y^{kl}_{cb}-Y^{kl}_{bc})E_{bl}|0\rangle .$$

Removing the second excitation with $\langle0|E_{ld}E_{bm}|0\rangle=2\delta_{lm}\delta_{db}$ cancels the prefactor $\tfrac12$ of the bra:

$$\langle\psi(X)|\psi(Y)\rangle=\sum_{ij}\sum_{ab}X^{ij}_{ab}(2Y^{ij}_{ab}-Y^{ij}_{ba}).\tag{1}$$

Different hole pairs are orthogonal. Splitting $X^{ij}=B+A$ into symmetric and antisymmetric parts turns the norm of one ordered pair into $\sum_{ab}(B_{ab}^2+3A_{ab}^2)$, so $\psi(X)=0$ implies $X=0$.

The zeroth-order Hamiltonian is $F=\sum_{pq}f_{pq}E_{pq}$, with $F|0\rangle=E_0|0\rangle$, and $V=H-F$. In the two-electron part of $H$, $\tfrac12\sum(pq|rs)(E_{pq}E_{rs}-\delta_{qr}E_{ps})$, two electrons reach the virtual space when $p,r$ are virtual and $q,s$ occupied. The doubles part of $V|0\rangle$ is therefore $|\psi(K)\rangle$ with $K^{ij}_{ab}=(ia|jb)$. For the action of $F$, the commutator

$$[F,E_{ai}]=\sum_cf_{ca}E_{ci}-\sum_kf_{ik}E_{ak}$$

is applied to each of the two excitations. After renaming summation labels, $(F-E_0)|\psi(T)\rangle=|\psi(G)\rangle$, where

$$G^{ij}=fT^{ij}+T^{ij}f-\sum_k\left(f_{ik}T^{kj}+f_{kj}T^{ik}\right).$$

Here $f$ next to $T$ is the virtual block. The minus sign belongs to the holes: removing an electron from an orbital subtracts its energy. The first-order equation $(F-E_0)\psi(T)+\psi(K)=0$ becomes

$$R^{ij}\equiv K^{ij}+G^{ij}=0,\tag{2}$$

and the second-order energy is $E_2=\langle0|V|\psi(T)\rangle=\langle\psi(K)|\psi(T)\rangle$.

Equation (2) already couples the pairs, through the off-diagonal elements of the occupied Fock matrix. The semicanonical approximation drops those elements while keeping the virtuals canonical, and each amplitude then follows by one division:

$$T^{ij}_{ab}\big|_{\rm sc}=-\frac{K^{ij}_{ab}}{\varepsilon_a+\varepsilon_b-f_{ii}-f_{jj}}.\tag{3}$$

These amplitudes serve here to estimate which virtual orbitals a pair uses. That information sits in the virtual one-particle density. Because $[E_{ab},E_{ci}]=\delta_{bc}E_{ai}$ and $E_{ab}|0\rangle=0$, the operator $E_{ab}$ replaces virtual $b$ by $a$ and leaves the holes alone:

$$E_{ab}|\psi(T)\rangle=|\psi(T')\rangle,\quad T'^{ij}_{cd}=\delta_{ca}T^{ij}_{bd}+\delta_{da}T^{ij}_{cb}.$$

The scalar product (1) with $\psi(T)$ is then a sum over hole pairs without cross terms. Writing $T$ for $T^{ij}$, the ordered pair $ij$ contributes

$$\begin{aligned}&\sum_d(2T_{ad}-T_{da})T_{bd}+\sum_c(2T_{ca}-T_{ac})T_{cb}\\&\quad=\tfrac12\left[\tilde TT^\dagger+\tilde T^\dagger T\right]_{ab},\qquad\tilde T=4T-2T^\dagger .\end{aligned}$$

The pair $ji$ has $T^\dagger$ in place of $T$, which merely exchanges the two terms. For $i\ne j$ the two orderings add up and remove the factor $\tfrac12$; for $i=j$ there is one ordering. Both cases are contained in

$$D^{ij}=\frac{\tilde T^{ij}T^{ij\dagger}+\tilde T^{ij\dagger}T^{ij}}{1+\delta_{ij}}.\tag{4}$$

This is the contribution of pair $ij$ to the virtual density of the unnormalized function $\psi(T)$. With $T=B+A$ one has $\tilde T=2B+6A$, and the numerator is

$$(2B+6A)(B-A)+(2B-6A)(B+A)=4B^2-12A^2,$$

the mixed products cancelling. Since $A^\dagger=-A$, this equals $4B^2+12AA^\dagger$. For $i=j$, $A=0$ and $D^{ii}=2B^2$. Every pair density is thus symmetric and has no negative eigenvalue, as occupation numbers require. The symmetric part carries singlet-coupled and the antisymmetric part triplet-coupled electron pairs.

The pair natural orbitals (PNOs) are the eigenvectors,

$$D^{ij}v_r=n_rv_r .$$

Those with $n_r$ at or above a cutoff form the columns of a matrix $d^{ij}$, with $d^{ij\dagger}d^{ij}=1$ and $d^{ji}=d^{ij}$. Among all spaces of the same dimension $m$ this one retains the largest occupation. Any orthonormal set $u_1,\dots,u_m$ retains $\sum_rn_rw_r$, with $w_r=\sum_c(v_r^\dagger u_c)^2$. These weights lie between 0 and 1 and add up to $m$, so the sum is largest when the $m$ largest $n_r$ have weight 1.

The discarded occupation also limits the damage to the pair function. With "norm" meaning $\langle\psi|\psi\rangle$ throughout, let $p_1$ and $p_2$ be the norms of its components with one and two electrons in the discarded space. The discarded occupation is $p_1+2p_2$, because the density counts electrons, while the norm lost on projection is $p_1+p_2$. Hence

$$\tfrac12\sum_{\rm disc}n_r\le\text{lost norm}\le\sum_{\rm disc}n_r .\tag{5}$$

By the same counting, the trace of $D^{ij}$ is twice the norm of the pair function. The bounds hold for the semicanonical function from which the density was built. They are not bounds on an energy error.

A rotation inside the retained space changes neither the space nor the wavefunctions it can represent. It can be used to diagonalize $d^{ij\dagger}fd^{ij}=\varepsilon^{ij}$, and $d^{ij}$ denotes the rotated orbitals from here on. They no longer diagonalize $D^{ij}$, but they have definite orbital energies within the pair space.

The amplitudes are now restricted to $T^{ij}=d^{ij}t^{ij}d^{ij\dagger}$. Equation (2) can then in general not be satisfied in the full virtual space, so a criterion for the best $t$ is needed. The Hylleraas functional supplies it:

$$J[T]=2\langle\psi(K)|\psi(T)\rangle+\langle\psi(T)|F-E_0|\psi(T)\rangle .$$

As $F$ is symmetric, its variation is $\delta J=2\langle\psi(\delta T)|\psi(R)\rangle$. Inserting $\delta T^{ij}=d^{ij}\,\delta t^{ij}d^{ij\dagger}$ into (1) moves the orbital matrices onto the residual:

$$\delta J=2\sum_{ij}\sum_{ab}\delta t^{ij}_{ab}(2r^{ij}_{ab}-r^{ij}_{ba}),\quad r^{ij}=d^{ij\dagger}R^{ij}d^{ij}.$$

The labels $a,b$ now run over the PNOs of the pair. The variations of $ij$ and $ji$ are transposes of each other and give equal terms, so stationarity requires $2r-r^\dagger=0$ for each pair. Its transpose is $2r^\dagger-r=0$. Twice the first plus the second gives $3r=0$, hence $r^{ij}=0$.

It remains to project (2) term by term. The integrals become $k^{ij}=d^{ij\dagger}K^{ij}d^{ij}$. In the virtual Fock terms, orthonormality within the pair gives

$$d^{ij\dagger}f\,d^{ij}t^{ij}d^{ij\dagger}d^{ij}=\varepsilon^{ij}t^{ij},$$

and likewise $t^{ij}\varepsilon^{ij}$ from the other side. In the occupied Fock terms the amplitudes belong to another pair and arrive in that pair's orbitals:

$$d^{ij\dagger}T^{kj}d^{ij}=(d^{ij\dagger}d^{kj})\,t^{kj}\,(d^{kj\dagger}d^{ij}).$$

With the overlap matrices $S^{ij,kl}=d^{ij\dagger}d^{kl}$, whose transposes are $S^{kl,ij}$, the residual is

$$\begin{aligned}r^{ij}={}&k^{ij}+\varepsilon^{ij}t^{ij}+t^{ij}\varepsilon^{ij}\\&-\sum_k\big(f_{ik}S^{ij,kj}t^{kj}S^{kj,ij}\\&\qquad\quad+f_{kj}S^{ij,ik}t^{ik}S^{ik,ij}\big).\end{aligned}\tag{6}$$

The term $k=i$ in the first sum and the term $k=j$ in the second have $S=1$ and give $-(f_{ii}+f_{jj})t^{ij}$. Separated out, they complete the denominator:

$$\begin{aligned}r^{ij}_{ab}={}&k^{ij}_{ab}+(\varepsilon^{ij}_a+\varepsilon^{ij}_b-f_{ii}-f_{jj})\,t^{ij}_{ab}\\&-\sum_{k\ne i}f_{ik}\big[S^{ij,kj}t^{kj}S^{kj,ij}\big]_{ab}\\&-\sum_{k\ne j}f_{kj}\big[S^{ij,ik}t^{ik}S^{ik,ij}\big]_{ab}.\end{aligned}\tag{7}$$

The source of the coupling is $f_{ik}$: a hole hops from one localized orbital to another while both excited electrons stay where they are. The overlap matrices translate the description of those electrons from one pair's orbitals into another's. A pair is therefore coupled directly to pairs with which it shares an occupied label. Pairs 01 and 23 influence each other through intermediate pairs such as 02. For $i\ne j$ the sums include the diagonal pairs $ii$ and $jj$.

Each $S$ is in general rectangular. Its singular values do not exceed 1, because $d^{kl}x$ has the length of $x$ and projection onto another space cannot lengthen it. A singular value of 1 marks a direction common to both spaces; a value below 1 marks a direction only partly contained in the other space, and a value of 0 a direction orthogonal to it. Replacing $S$ by a unit matrix would have no meaning even for equal dimensions, since the PNOs of each pair may be rotated or change sign independently. Equation (6) respects this freedom: under $d^{ij}\to d^{ij}U$ and $t^{ij}\to U^\dagger t^{ij}U$, with orthogonal $U$, $k^{ij}$ and $\varepsilon^{ij}$ transform like $t^{ij}$ (so $\varepsilon^{ij}$ need not stay diagonal), the overlaps absorb $U$, and the residual becomes $U^\dagger r^{ij}U$.

Two limits show what is approximate. If all PNOs are kept, every $d^{ij}$ is a square orthogonal matrix, $r^{ij}=0$ is equivalent to $R^{ij}=0$, and the energy is that of canonical MP2. The semicanonical approximation has then left no trace, since it served to choose the spaces and not the final amplitudes. If instead the occupied orbitals are canonical, $f_{ik}=0$ for $k\ne i$; the pairs decouple, although their PNO spaces still differ and $S\ne1$. Differing spaces alone produce no coupling.

The truncated energy has a definite sign of error when the highest occupied level lies below the lowest virtual one, for then $F-E_0$ is positive on the doubles. If $T_0$ solves (2), the term of $J$ linear in $T-T_0$ vanishes, so

$$J[T]=E_2+\langle\psi(T-T_0)|F-E_0|\psi(T-T_0)\rangle\ge E_2 .$$

At the restricted stationary point the choice $\delta t=t$ gives $\langle\psi(T)|\psi(R)\rangle=0$. Since $J=\langle\psi(K)|\psi(T)\rangle+\langle\psi(T)|\psi(R)\rangle$, the value of $J$ there is the energy $E_{\rm PNO}=\langle\psi(K)|\psi(T)\rangle$. Thus $E_{\rm PNO}\ge E_2$, and lowering the cutoff, which enlarges nested spaces, cannot raise the energy. The bound refers to MP2 in the given basis, not to the true correlation energy.

Equation (7) suggests an iteration: divide the residual by the bracket and subtract the result from $t^{ij}$. Starting from $t=0$, the first step yields the semicanonical amplitudes in the PNO space, with energy $E_{\rm sc,PNO}$, and later steps bring in the coupling. Convergence of this simple scheme requires the coupling to be small enough compared with the denominators. The full semicanonical energy $E_{\rm sc}$ is known from constructing the densities, so the truncation can be estimated at once:

$$E_{\rm corr}=E_{\rm PNO}+E_{\rm sc}-E_{\rm sc,PNO}.$$

Subtracting $E_2$ and regrouping shows what remains:

$$E_{\rm corr}-E_2=(E_{\rm PNO}-E_{\rm sc,PNO})-(E_2-E_{\rm sc}).\tag{8}$$

The remaining error is the difference between the coupling effect in the truncated and in the full space. The variational bound does not extend to $E_{\rm corr}$.

Methane is a suitable example, since its four bonds are equivalent and only two kinds of pair occur. The calculation uses RHF/cc-pVDZ, a tetrahedral geometry with a chosen C–H length of 2.05 bohr, and frozen-core MP2. The hydrogen 1s functions, projected onto the valence occupied space and symmetrically orthonormalized, give four bond orbitals. There are 29 virtuals and ten pairs: four same-bond and six two-bond pairs. The numerical output follows the text.

The occupied Fock matrix has $f_{ii}=-0.64395$ and $f_{ij}=-0.10008$ hartree. A matrix with equal diagonal and equal off-diagonal elements has the eigenvalues $f_{ii}+3f_{ij}=-0.9442$, once, and $f_{ii}-f_{ij}=-0.5439$ hartree, three times. These are the canonical valence levels, and their splitting, $4|f_{ij}|$, measures what the semicanonical approximation ignores. It gives a correlation energy of $-0.158221$ hartree, against $-0.160987$ with coupling. The coupling contributes $-2.766$ millihartree ($-7.26$ kJ/mol), or 1.7% of the total. With all PNOs retained, the solution of (6) agrees with canonical MP2 to the eight decimals printed. The converged pair energies add up correctly: $4(-0.022785)+6(-0.011641)=-0.160986$ hartree, equal to the total within rounding.

The occupations fall quickly. For a same-bond pair they begin with $6.9\times10^{-3}$, $2.6\times10^{-3}$ and two values of $2.0\times10^{-3}$, and the fifth is $2.2\times10^{-4}$. The smallest is $3\times10^{-8}$. At a cutoff of $10^{-5}$ both kinds of pair keep 13 PNOs, so each amplitude matrix has 169 elements instead of 841. For a two-bond pair the discarded occupation is $4.37\times10^{-5}$ and the lost norm $3.02\times10^{-5}$, between the limits $2.19\times10^{-5}$ and $4.37\times10^{-5}$ of (5). The loss is 0.8% of the pair norm, $3.81\times10^{-3}$.

The pair spaces differ markedly at this cutoff. Between pairs 01 and 02 the singular values of $S$ range from 1.000 down to 0.122. Between 00 and 01 the smallest is zero to five decimals, so, to this accuracy, at least one retained direction of each space is orthogonal to the other space. Measured by $\sum_{ab}t_{ab}^2$, 63% of the amplitudes of pair 01 survive projection onto the space of pair 00, and 54% of those of pair 02 survive projection onto the space of pair 01. In the first case only the symmetric part of the projected matrix, 40% of the total, acts on pair 00, because (7) adds the contributions of $t^{01}$ and $t^{10}$ and their antisymmetric parts cancel. The part removed by the projection is no additional approximation in the coupling: it lies where the receiving pair has no amplitudes, and it drops out of the term of $J$ that couples these two pairs. It still contributes to $J$ through its own pair and through the coupling to other pairs.

In the truncated spaces the coupling lowers the energy from $-0.157220$ to $-0.159636$ hartree, by 2.417 millihartree, which is 87% of the full effect. The error relative to full MP2 is 1.351 millihartree (3.55 kJ/mol). Of this, $158.221-157.220=1.002$ millihartree, from the unrounded energies, is truncation at the semicanonical level, which the correction removes. What remains is $2.766-2.417=0.349$ millihartree, as (8) requires.

With cutoffs of $10^{-4}$, $10^{-6}$ and $10^{-7}$ the uncorrected errors are 5.49, 0.115 and 0.017 millihartree, and the corrected ones 0.81, 0.075 and 0.011. The correction helps most at coarse cutoffs; at $10^{-6}$ it removes about a third of the error. The choice of orbitals matters far more: if each pair receives the 13 lowest canonical virtuals instead of its 13 PNOs, the error is 59.0 millihartree.

These numbers describe one small molecule in a small basis, where the 13 to 26 PNOs kept at cutoffs from $10^{-5}$ to $10^{-7}$ are not few compared with 29 virtuals, so they say nothing about computing time in large systems. They are also not converged with respect to the basis. In cc-pVTZ the correlation energy is $-0.1982$ hartree and the coupling contributes $-3.02$ millihartree (1.5%). A cutoff of $10^{-5}$ then keeps 22 and 21 of 81 virtuals, with errors of 3.05 millihartree uncorrected and 0.41 corrected. The cutoff also has a consequence for potential energy surfaces. As the nuclei move, an occupation can cross the threshold, the dimension of a pair space changes by a whole number, and the truncated energy can jump. The cutoff must then be tight enough for such jumps to be negligible beside the energy differences sought.

## Computed results

```
CH4, RHF/cc-pVDZ, frozen-core MP2
C-H length: 2.05 bohr
RHF energy: -40.198614 hartree
valence occupied: 4, virtuals: 29, pairs: 10
f_ii: -0.64395 hartree
f_ij (i != j): -0.10008 hartree
canonical MP2 correlation: -0.16098707 hartree
local MP2, all PNOs: -0.16098707 hartree
iterations, all PNOs: 20
semicanonical energy: -0.15822140 hartree
coupling effect, all PNOs: -2.7657 millihartree
coupling effect, all PNOs: -7.261 kJ/mol
same-bond pair energy: -0.022785 hartree
same-bond occupations 1-6: 6.94e-03 2.60e-03 2.02e-03 2.02e-03 2.16e-04 1.85e-04
same-bond smallest occupation: 2.98e-08
same-bond density trace: 0.014395
two-bond pair energy: -0.011641 hartree
two-bond occupations 1-6: 2.38e-03 2.02e-03 9.58e-04 8.72e-04 6.72e-04 3.35e-04
two-bond smallest occupation: 1.02e-08
two-bond density trace: 0.007623
Details at cutoff 1e-05:
two-bond pair norm: 3.811402e-03
two-bond lost norm: 3.0199e-05
two-bond discarded occupation: 4.3746e-05
S(00,01) shape: 13 x 13
S(00,01) singular values: max 1.00000, min 0.00000
S(00,01) visible squared amplitude: 0.62787
S(01,02) shape: 13 x 13
S(01,02) singular values: max 1.00000, min 0.12196
S(01,02) visible squared amplitude: 0.53553
PNO energy before coupling: -0.15721970 hartree
PNO energy with coupling: -0.15963644 hartree
error, equal number of canonical virtuals: 59.0113 millihartree
Cutoff | PNOs same-bond, two-bond | energy/hartree
1e-04 | 8, 7 | -0.15549731
1e-05 | 13, 13 | -0.15963644
1e-06 | 19, 23 | -0.16087250
1e-07 | 23, 26 | -0.16096987
Cutoff | error, corrected error / millihartree
1e-04 | 5.48975, 0.81143
1e-05 | 1.35063, 0.34893
1e-06 | 0.11456, 0.07469
1e-07 | 0.01719, 0.01136
error at 1e-05: 3.5461 kJ/mol
```
